# Landau coefficients of a ferroelectric memory film from $P_r$ and $E_c$

A ferroelectric memory film can be described by a free energy with two coefficients, $\alpha$ and $\beta$. Two quantities of the polarization loop fix them: the remanent polarization $P_r$ and the intrinsic coercive field $E_c$. The relation is derived below in two ways, first from the curvature of the energy and then from a trigonometric solution of the equation of state. It is then applied to a model memory oxide and extended by a sixth-order term.

## Quantities and conventions

Let $P$ be the polarization along the film normal, uniform throughout the film, and $E$ the macroscopic electric field inside the film along the same axis. The free energy per volume is

$$F(P)=\alpha P^2+\beta P^4-EP,\qquad \alpha<0,\quad \beta>0 .$$

The coefficients carry no prefactors. If the energy is written instead as $\tfrac12 aP^2+\tfrac14 bP^4-EP$, then $a=2\alpha$ and $b=4\beta$.

At a given field, a stable or metastable state is a local minimum of $F$. Every stationary state satisfies $dF/dP=0$, which is the equation of state

$$E=2\alpha P+4\beta P^3 .$$

Two definitions connect the model with the loop:

- $P_r>0$ is the polarization of the positive minimum at $E=0$.
- $E_c>0$ is the field magnitude at which the minimum opposed to the field disappears. For a film that starts at $+P_r$, this happens at $E=-E_c$.

The values of $P$ at which the slope $dE/dP$ vanishes are called spinodal points. The positive one is written $P_s$.

## The result

$$P_r=\sqrt{\frac{-\alpha}{2\beta}},\qquad P_s=\frac{P_r}{\sqrt3},\qquad E_c=\frac{4|\alpha|P_r}{3\sqrt3}.$$

Solved for the coefficients, this reads

$$\alpha=-\frac{3\sqrt3}{4}\,\frac{E_c}{P_r},\qquad \beta=\frac{3\sqrt3}{8}\,\frac{E_c}{P_r^3}.$$

The slope $dP/dE$ is negative for $|P|<P_r/\sqrt3$.

## Route 1: curvature of the energy

**Step 1: remanence.** At $E=0$ the equation of state factorizes:

$$0=2P(\alpha+2\beta P^2).$$

Its solutions are $P=0$ and $P=\pm\sqrt{-\alpha/(2\beta)}$. The second derivative of the energy tells minima from maxima:

$$\frac{d^2F}{dP^2}=2\alpha+12\beta P^2 .$$

At $P=0$ it equals $2\alpha<0$, so this state is a maximum. At the other two solutions it equals $2\alpha-6\alpha=-4\alpha>0$, so they are minima. Hence

$$P_r^2=-\frac{\alpha}{2\beta}.$$

**Step 2: spinodal.** Differentiating the equation of state gives the same expression as the curvature:

$$\frac{dE}{dP}=2\alpha+12\beta P^2=\frac{d^2F}{dP^2}.$$

It vanishes at

$$P_s^2=-\frac{\alpha}{6\beta}=\frac{P_r^2}{3}.$$

For $|P|<P_s$ the curvature is negative, so no minimum lies there. For $|P|>P_s$ it is positive, so every stationary state there is a minimum.

**Step 3: coercive field.** Start at $+P_r$ and lower the field. On the branch $P>P_s$ the function $E(P)$ rises steadily from its value at $P_s$ to infinity. Each field above $E(P_s)$ therefore has one minimum on this branch, and no field below $E(P_s)$ has any. At $E(P_s)$ itself the curvature is zero and the third derivative $24\beta P_s$ is not, so the energy has an inflection point there. The positive minimum is lost at the field

$$E(P_s)=2\alpha P_s\left(1+\frac{2\beta P_s^2}{\alpha}\right)=2\alpha P_s\left(1-\frac13\right)=\frac43\,\alpha P_s .$$

This is negative, as it should be for a field that opposes $+P_r$. Its magnitude is

$$E_c=\frac43|\alpha|\frac{P_r}{\sqrt3}=\frac{4|\alpha|P_r}{3\sqrt3}.$$

Since $E(-P)=-E(P)$, the negative minimum is lost at $+E_c$.

**Step 4: inversion.** The last formula gives $|\alpha|=3\sqrt3\,E_c/(4P_r)$, and $\alpha$ is negative. Step 1 gives

$$\beta=\frac{|\alpha|}{2P_r^2}=\frac{3\sqrt3}{8}\,\frac{E_c}{P_r^3}.$$

**Step 5: slope.** With these coefficients,

$$\frac{dE}{dP}=-\frac{3\sqrt3}{2}\,\frac{E_c}{P_r}\left(1-\frac{3P^2}{P_r^2}\right).$$

Its reciprocal $dP/dE$ has the same sign, so it is negative for $|P|<P_r/\sqrt3$. This completes the first derivation.

## Route 2: trigonometric solution of the equation of state

This route solves the cubic equation and counts its roots. It starts again from $E=2\alpha P+4\beta P^3$ and uses none of the results of Route 1.

**Step 1: substitution.** The triple-angle identity is

$$\cos3\theta=4\cos^3\theta-3\cos\theta .$$

Set $P=A\cos\theta$ with $0\le\theta\le\pi$. The equation of state becomes

$$E=4\beta A^3\cos^3\theta+2\alpha A\cos\theta .$$

The right side has the form of the identity if $2\alpha A=-3\beta A^3$. This fixes the amplitude:

$$A^2=-\frac{2\alpha}{3\beta},\qquad E=\beta A^3\cos3\theta .$$

As $\theta$ runs from $0$ to $\pi$, $P$ covers the interval from $A$ down to $-A$. For larger polarization set $P=\pm A\cosh u$ with $u>0$. Since $\cosh3u=4\cosh^3u-3\cosh u$, the field is then $E=\pm\beta A^3\cosh3u$, and its magnitude exceeds $\beta A^3$.

**Step 2: branches.** The range of $\theta$ splits into three intervals, in each of which $\cos3\theta$ is monotonic. In all of them $P$ falls as $\theta$ grows.

| Interval of $\theta$ | Range of $P$ | $E$ as $\theta$ grows | Sign of $dP/dE$ inside |
|---|---|---|---|
| $0$ to $\pi/3$ | $A$ to $A/2$ | falls from $\beta A^3$ to $-\beta A^3$ | positive |
| $\pi/3$ to $2\pi/3$ | $A/2$ to $-A/2$ | rises from $-\beta A^3$ to $\beta A^3$ | negative |
| $2\pi/3$ to $\pi$ | $-A/2$ to $-A$ | falls from $\beta A^3$ to $-\beta A^3$ | positive |

The slope follows from the two parametric derivatives:

$$\frac{dP}{dE}=\frac{-A\sin\theta}{-3\beta A^3\sin3\theta}=\frac{\sin\theta}{3\beta A^2\sin3\theta}.$$

It is negative where $\sin3\theta<0$, that is, in the middle interval. On the outer branches $|P|>A$, both $P$ and $E$ grow in magnitude with $u$, so the slope is positive there.

**Step 3: counting states.** For $|E|<\beta A^3$ each interval contributes one root and the outer branches contribute none, so there are three distinct roots. The derivative $dF/dP=4\beta P^3+2\alpha P-E$ is a cubic with positive leading coefficient. Going up in $P$, its sign runs through minus, plus, minus, plus. The smallest and the largest root are therefore minima of $F$, and the middle root is a maximum.

At $E=-\beta A^3$ the largest and the middle root merge at $\theta=\pi/3$, where $P=A/2$. Below this field one root remains, on the branch $P=-A\cosh u$. The positive minimum has disappeared, and by the definition of the coercive field

$$E_c=\beta A^3 .$$

**Step 4: remanence.** At $E=0$ the condition $\cos3\theta=0$ gives $\theta=\pi/6$, $\pi/2$ and $5\pi/6$. The largest root is the positive minimum:

$$P_r=A\cos\frac{\pi}{6}=\frac{\sqrt3}{2}A .$$

Hence $A=2P_r/\sqrt3$, and

$$P_r^2=\frac34A^2=-\frac{\alpha}{2\beta}.$$

The edge of the negative-slope interval is $A/2=P_r/\sqrt3$.

**Step 5: coefficients.** Inserting $A$ into the coercive field gives

$$E_c=\beta\,\frac{8P_r^3}{3\sqrt3},\qquad \beta=\frac{3\sqrt3}{8}\,\frac{E_c}{P_r^3}.$$

With $\alpha=-2\beta P_r^2$ this becomes

$$\alpha=-\frac{3\sqrt3}{4}\,\frac{E_c}{P_r},\qquad E_c=\frac{4|\alpha|P_r}{3\sqrt3}.$$

All parts of the result are recovered.

The route also gives the state after switching. At $E=-E_c$ the remaining root is $\theta=\pi$, so the polarization goes from $P_r/\sqrt3$ to $-A=-2P_r/\sqrt3$, provided that the film settles in the remaining minimum at that field.

## What each route assumes

Both routes share these premises:

- The polarization is uniform and has one component.
- The energy contains the terms $P^2$ and $P^4$ with $\alpha<0$ and $\beta>0$, and the field enters through $-EP$.
- The coefficients stay constant during the loop, so temperature and mechanical conditions are held fixed.
- The film stays in its local minimum until that minimum disappears. This premise identifies the coercive field of the loop with $E_c$.

**Route 1** further uses the second derivative of the energy and the fact that $dE/dP$ changes sign once as $P$ grows from zero. It does not need a closed solution for $P(E)$. The same steps therefore work for a longer polynomial whose slope has this property.

**Route 2** relies on the cubic form of the equation of state, with no $P^2$ term in it. In return it gives every state at every field in closed form. A $P^5$ term would add a contribution in $\cos5\theta$, and the field would no longer be a single cosine of $3\theta$.

The last shared premise matters when a measured loop is used. Both coefficients are proportional to $E_c$. If the coercive field inserted is half the intrinsic one, both coefficients come out at half their value, while the spinodal stays at $P_r/\sqrt3$.

## Worked example: a model memory oxide

Consider a model ferroelectric oxide film between metal electrodes. Its assumed parameters are a remanent polarization of 0.2 C/m², an intrinsic coercive field of 0.1 V/nm and a thickness of 10 nm. The field is taken as uniform across the film, so the voltage is $V=Et$ and the coercive voltage is 1.00 V.

The coefficients are:

- $\alpha$ = −6.50 × 10⁸ V m/C
- $\beta$ = 8.12 × 10⁹ V m⁵/C³

The spinodal lies at $P_s$ = 0.115 C/m².

**Barrier at zero field.** The energy difference between the maximum at $P=0$ and the minimum at $P_r$ is

$$\Delta U=-\alpha P_r^2-\beta P_r^4=\frac{|\alpha|P_r^2}{2}=\frac{3\sqrt3}{8}E_cP_r .$$

For the model film this is 13.0 J/cm³.

**States at half the coercive field.** At $E=-E_c/2$ the condition is $\cos3\theta=-1/2$. Its solutions between $0$ and $\pi$ are $2\pi/9$, $4\pi/9$ and $8\pi/9$. With $P=(2P_r/\sqrt3)\cos\theta$ the three states are:

| $\theta$ | $P$ (C/m²) | Kind of state |
|---|---|---|
| $2\pi/9$ | 0.177 | minimum opposed to the field |
| $4\pi/9$ | 0.0401 | maximum |
| $8\pi/9$ | −0.217 | minimum along the field |

**Negative capacitance.** The charge on the electrodes follows the displacement $D=\varepsilon_0E+P$, so its slope is

$$\frac{dD}{dE}=\varepsilon_0+\frac{dP}{dE}.$$

A negative $dP/dE$ makes this slope negative if its magnitude exceeds $\varepsilon_0$. Between the spinodal points, $dE/dP$ lies between $2\alpha$ and zero, so $dP/dE\le-1/(2|\alpha|)$. The condition

$$\frac{1}{2|\alpha|}>\varepsilon_0$$

is therefore sufficient for $dD/dE<0$ throughout $|P|<P_r/\sqrt3$. In the model film the left side is 86.9 times $\varepsilon_0$, and the condition holds. At $P=0$ the differential capacitance per area, $(dD/dE)/t$, is −0.0761 F/m².

These states are maxima of $F$ at fixed field. A voltage source that fixes the field in the film therefore does not hold them stable.

## Sixth-order correction

Add a term $\gamma P^6$ with $\gamma\ge0$ to the energy, and keep $\beta>0$. The equation of state becomes

$$E=2\alpha P+4\beta P^3+6\gamma P^5 .$$

Two loop quantities cannot fix three coefficients, so one further number is needed. A convenient choice is the ratio of the fifth-order to the third-order term at remanence:

$$\rho=\frac{6\gamma P_r^5}{4\beta P_r^3}=\frac{3\gamma P_r^2}{2\beta}.$$

**Remanence.** The condition $E(P_r)=0$ gives $\alpha=-2\beta P_r^2(1+\rho)$. With $p=P/P_r$ the equation of state takes the form

$$E=4\beta P_r^3\,p\,(p^2-1)\left[1+\rho(1+p^2)\right].$$

The bracket is positive, so the zero-field states are again $p=0$ and $p=\pm1$.

**Spinodal.** Setting $dE/dp=0$ gives

$$5\rho p^4+3p^2-(1+\rho)=0 .$$

The left side grows with $p^2$ and is negative at $p=0$, so there is one positive root for $p^2$:

$$p_s^2=\frac{2(1+\rho)}{3+\sqrt{9+20\rho+20\rho^2}} .$$

At $p^2=1/3$ the left side equals $-4\rho/9$. For $\rho>0$ the root therefore lies above $1/3$, and the range of negative slope is wider than in the fourth-order model with the same $P_r$. At $p^2=1$ the left side equals $2+4\rho>0$, so $p_s<1$ and $p=1$ is a minimum of the energy.

**Coefficients.** The argument of Route 1 applies unchanged, and the coercive field is $-E$ at $p_s$:

$$E_c=4\beta P_r^3\,f(\rho),\qquad f(\rho)=p_s(1-p_s^2)\left[1+\rho(1+p_s^2)\right].$$

The three coefficients follow in sequence:

$$\beta=\frac{E_c}{4P_r^3f(\rho)},\qquad \alpha=-2\beta P_r^2(1+\rho),\qquad \gamma=\frac{2\rho\beta}{3P_r^2}.$$

For $\rho=0$ one has $p_s=1/\sqrt3$ and $f=2/(3\sqrt3)$, which restores the fourth-order result.

**Small $\rho$.** Since $E$ is stationary at the spinodal, the shift of $p_s$ does not change $f$ to first order in $\rho$. The explicit term, taken at $p^2=1/3$, gives

$$f(\rho)=\frac{2}{3\sqrt3}\left(1+\frac43\rho\right)+O(\rho^2).$$

To first order, $\beta$ is therefore multiplied by $1-\tfrac43\rho$ and $\alpha$ by $1-\tfrac13\rho$.

**Numbers.** For the model film with the same $P_r$ and $E_c$ and an assumed ratio $\rho$ = 0.2, the full formulas give:

| Quantity | Fourth order | Sixth order |
|---|---|---|
| $\alpha$ (V m/C) | −6.50 × 10⁸ | −6.14 × 10⁸ |
| $\beta$ (V m⁵/C³) | 8.12 × 10⁹ | 6.40 × 10⁹ |
| $\gamma$ (V m⁹/C⁵) | 0 | 2.13 × 10¹⁰ |
| $P_s/P_r$ | 0.577 | 0.598 |

The sixth-order term lowers $|\alpha|$ by 5.4 percent and $\beta$ by 21 percent. In this model $\beta$ is thus more sensitive than $\alpha$ to the choice of polynomial, although both sets of coefficients reproduce the same $P_r$ and $E_c$.